# Oxygen diffusivity in silicon from the relaxation of stress-induced dichroism: test program

```python
# Result under test: for oxygen hopping between adjacent bond centres in silicon,
#   D = a^2 / (64 tau)
# D   : long-range diffusivity;  a : cubic lattice constant
# tau : 1/e time of the dichroism (absorption difference) after stress removal
# w   : hop rate to ONE of the six adjacent bond centres
# Geometry uses integer coordinates in units of a/8; tests use a = 1, w = 1.
from itertools import product
import numpy as np
from scipy.linalg import expm
from scipy.integrate import quad
from scipy.spatial import cKDTree
from scipy.constants import k as k_B, e as q_e, h, c as c_light

rng = np.random.default_rng(12345)

# ---------- bond network built from the silicon atoms ----------
atoms_A = [tuple(4 * x for x in v) for v in product(range(-3, 4), repeat=3)
           if sum(v) % 2 == 0]
atoms_B = [tuple(x + 2 for x in v) for v in atoms_A]
bonds = []
for A in atoms_A:
    for B in atoms_B:
        diff = tuple(q - p for p, q in zip(A, B))
        if sum(x * x for x in diff) == 12:        # nearest Si-Si distance
            centre = tuple((p + q) // 2 for p, q in zip(A, B))
            bonds.append((centre, diff, A, B))
axes = sorted({b[1] for b in bonds})
assert len(axes) == 4
unit_axes = np.array(axes) / np.sqrt(12.0)
orientation_at = {b[0]: axes.index(b[1]) for b in bonds}

hop_vec = np.zeros((4, 6, 3))
hop_to = np.zeros((4, 6), dtype=int)
for centre, diff, A, B in bonds:
    if A != (0, 0, 0):
        continue
    i = axes.index(diff)
    near = [b for b in bonds if b[0] != centre and (b[2] == A or b[3] == B)]
    assert len(near) == 6
    vecs = np.array([np.subtract(b[0], centre) for b in near])
    dist2 = sorted(sum((p - q) ** 2 for p, q in zip(b[0], centre))
                   for b in bonds if b[0] != centre)
    assert dist2[:6] == [8] * 6 and dist2[6] > 8   # adjacent = nearest
    assert np.all((vecs ** 2).sum(axis=1) == 8)    # d^2 = a^2/8
    assert np.all(vecs.sum(axis=0) == 0)           # no mean drift
    for v in vecs:                                 # straight-through target
        assert orientation_at[tuple(np.add(centre, 2 * v))] == i
    hop_vec[i] = vecs / 8.0
    hop_to[i] = [axes.index(b[1]) for b in near]
counts = np.array([[np.sum(hop_to[i] == j) for i in range(4)]
                   for j in range(4)])
assert np.array_equal(counts, 2 * (np.ones((4, 4)) - np.eye(4)))


# ---------- diffusivity from the hopping matrix at small wavevector ----------
def hopping_matrix(wavevector, f=0.0):
    """f: fraction of hop events that run straight on to the second site."""
    M = -6.0 * np.eye(4, dtype=complex)
    for i in range(4):
        for v, j in zip(hop_vec[i], hop_to[i]):
            M[j, i] += (1 - f) * np.exp(-1j * wavevector @ v)
            M[i, i] += f * np.exp(-2j * wavevector @ v)
    return M


def diffusivity_and_tau(direction, f=0.0):
    kvec = 0.02 * np.array(direction) / np.linalg.norm(direction)
    slow = np.linalg.eigvalsh(hopping_matrix(kvec, f))[-1]
    fast = np.linalg.eigvalsh(hopping_matrix(np.zeros(3), f))[:3]
    assert np.ptp(fast) < 1e-10                    # one relaxation time only
    return -slow / (kvec @ kvec), -1.0 / fast[0]


for direction in ([1, 0, 0], [1, 1, 0], [1, 1, 1], [1, 2, 5]):
    D_num, tau_num = diffusivity_and_tau(direction)
    assert abs(D_num * 8 - 1) < 1e-4               # finite-wavevector error
    assert abs(D_num * tau_num * 64 - 1) < 1e-4
inverse_coefficient = 1 / (D_num * tau_num)
residence_coefficient = 1 / (D_num / 6.0)          # residence time = 1/(6w)
assert abs(residence_coefficient - 48) < 0.01


def straight_factor(f):
    return (1 + 3 * f) / (1 - f)


for f in (0.05, 0.3):
    D_f, tau_f = diffusivity_and_tau([1, 2, 5], f)
    assert abs(64 * D_f * tau_f / straight_factor(f) - 1) < 2e-4

# ---------- random walk measuring D and tau together ----------
walkers, t_walk = 200000, 0.125
hops_due = rng.poisson(6 * t_walk, walkers)
position = np.zeros((walkers, 3))
state = np.zeros(walkers, dtype=int)
for step in range(hops_due.max()):
    who = np.nonzero(hops_due > step)[0]
    pick = rng.integers(0, 6, who.size)
    old = state[who]
    position[who] += hop_vec[old, pick]
    state[who] = hop_to[old, pick]
D_walk = np.mean((position ** 2).sum(axis=1)) / (6 * t_walk)
tau_walk = -t_walk / np.log((np.mean(state == 0) - 0.25) / 0.75)
walk_coefficient = 1 / (D_walk * tau_walk)
assert abs(walk_coefficient / 64 - 1) < 0.03       # sampling error below 1 %

# ---------- example inputs: rough typical values, oxygen in silicon ----------
a_nm = 0.543
T_ref, tau_ref = 650.0, 1.0e4
E_mig = 2.5
T_proc, t_proc = 1273.0, 3600.0
delta_meV = 10.0
f_straight = 0.05
barrier_wavenumber = 600.0
oxygen_conc = 1.0e18
near_radius_nm = 1.0
kT_ref = k_B * T_ref / q_e
x_stress = delta_meV * 1e-3 / kT_ref


# ---------- dichroism from populations and absorption ----------
def site_energies(stress_axis):
    s = np.array(stress_axis) / np.linalg.norm(stress_axis)
    energy = 9 / 8 * x_stress * (unit_axes @ s) ** 2   # in units of kT
    return energy - energy.min()


def generator(energy):
    G = counts * np.exp(energy)[None, :]
    return G - np.diag(G.sum(axis=0))


def absorption(n, polarisation):
    p = np.array(polarisation) / np.linalg.norm(polarisation)
    return n @ (unit_axes @ p) ** 2


def aligned(energy):
    weight = np.exp(-energy)
    return weight / weight.sum()


G_free = generator(np.zeros(4))
for stress_axis in ([1, 1, 1], [1, 1, 0]):
    n0 = aligned(site_energies(stress_axis))
    start = absorption(n0, stress_axis) - absorption(n0, [1, -1, 0])
    assert abs(start) > 1e-3
    for t in (0.03, 0.125, 0.4):
        n_t = expm(G_free * t) @ n0
        now = absorption(n_t, stress_axis) - absorption(n_t, [1, -1, 0])
        assert abs(now / start - np.exp(-8 * t)) < 1e-9
n_001 = aligned(site_energies([0, 0, 1]))
assert np.allclose(n_001, 0.25, atol=1e-12)        # no alignment along [001]

energy_111 = site_energies([1, 1, 1])
special = int(np.argmax(energy_111))
n_start = aligned(energy_111)
n_later = expm(G_free / 8) @ n_start
ratio_start = absorption(n_start, [1, 1, 1]) / absorption(n_start, [1, -1, 0])
ratio_later = absorption(n_later, [1, 1, 1]) / absorption(n_later, [1, -1, 0])
apparent_tau = 1 / np.log((ratio_start - 1) / (ratio_later - 1))

# relaxation watched with the stress still applied, saddle energies held fixed;
# if stress also shifts the saddles next to the stressed bond, the size and
# even the sign of the rate change can differ
rate_stressed = 6 * np.exp(x_stress) + 2
G_stress = generator(energy_111)
for t in (0.05, 0.2):
    n_t = expm(G_stress * t) @ np.full(4, 0.25)
    n_eq = n_start[special]
    predicted = n_eq + (0.25 - n_eq) * np.exp(-rate_stressed * t)
    assert abs(n_t[special] - predicted) < 1e-10


# ---------- tunnelling through a parabolic barrier ----------
def tunnel_factor(T):
    x = h * c_light * barrier_wavenumber * 100 / (k_B * T)
    closed = (x / 2) / np.sin(x / 2)
    integral = quad(lambda u: 1 / (np.exp(u) + np.exp(u - 2 * np.pi * u / x)),
                    -40, 40, points=[0.0], limit=400)[0]
    assert abs(closed / integral - 1) < 1e-6
    return closed


# ---------- chance of a close neighbour for random placement ----------
def near_chance(density, radius):
    return 1 - np.exp(-4 / 3 * np.pi * radius ** 3 * density)


n_points = 20000
test_radius = (0.3 * 3 / (4 * np.pi * n_points)) ** (1 / 3)
points = rng.random((n_points, 3))
nearest = cKDTree(points, boxsize=1.0).query(points, k=2)[0][:, 1]
assert abs(np.mean(nearest < test_radius)
           - near_chance(n_points, test_radius)) < 0.015

# ---------- example results ----------
a_cm = a_nm * 1e-7
w_ref = 1 / (8 * tau_ref)
D_ref = a_cm ** 2 / (64 * tau_ref)


def arrhenius(T, energy=E_mig):
    return D_ref * np.exp(-energy * q_e / k_B * (1 / T - 1 / T_ref))


D_proc = arrhenius(T_proc)
length_um = np.sqrt(2 * D_proc * t_proc) * 1e4
time_um = (1e-4) ** 2 / (2 * D_ref)
rms_nm = np.sqrt(6 * D_ref * tau_ref) * 1e7

print("TESTS OF THE COEFFICIENT")
print(f"a^2/(D tau), hopping matrix      : {inverse_coefficient:.3f}")
print(f"a^2/(D tau), random walk         : {walk_coefficient:.2f}")
print(f"a^2/(D tau_res), hopping matrix  : {residence_coefficient:.3f}")
print("INPUTS (rough typical or illustrative)")
print(f"lattice constant a               : {a_nm:.3f} nm")
print(f"dichroism time tau               : {tau_ref:.3g} s")
print(f"temperature of relaxation        : {T_ref:.0f} K")
print(f"migration energy                 : {E_mig:.2f} eV")
print(f"process temperature              : {T_proc:.0f} K")
print(f"process time                     : {t_proc:.0f} s")
print("RESULTS")
print(f"hop distance                     : {a_nm / np.sqrt(8):.4f} nm")
print(f"hop rate w to one neighbour      : {w_ref:.3e} 1/s")
print(f"mean residence time              : {1 / (6 * w_ref):.4g} s")
print(f"mean number of hops in tau       : {6 * w_ref * tau_ref:.3f}")
print(f"chance of no hop in tau          : {np.exp(-6*w_ref*tau_ref):.3f}")
print(f"rms displacement in tau          : {rms_nm:.4f} nm")
print(f"D at relaxation temperature      : {D_ref:.3e} cm2/s")
print(f"D at relaxation temperature      : {D_ref * 1e-4:.3e} m2/s")
print(f"time for 1 um rms along one axis : {time_um:.3e} s")
print(f"Arrhenius prefactor of D         : {arrhenius(np.inf):.3f} cm2/s")
print(f"D at process temperature         : {D_proc:.3e} cm2/s")
print(f"one-axis rms length, process     : {length_um:.2f} um")
print("NEGLECTED EFFECTS")
print(f"straight-through fraction f      : {f_straight:.2f}")
print(f"  factor on D from tau           : {straight_factor(f_straight):.3f}")
print(f"stress splitting Delta           : {delta_meV:.1f} meV")
print(f"  kT at relaxation               : {kT_ref * 1e3:.2f} meV")
print(f"  initial share of stressed bond : {n_start[special]:.4f}")
print(f"  initial absorption ratio       : {ratio_start:.4f}")
print(f"  stress/free rate, fixed saddles: {rate_stressed / 8:.3f}")
print(f"  apparent tau from ratio / tau  : {apparent_tau:.3f}")
T_factor = arrhenius(T_ref + 2) / D_ref
print(f"factor on D for 2 K error        : {T_factor:.3f}")
E_factor = arrhenius(T_proc, E_mig + 0.02) / D_proc
print(f"factor on process D, +0.02 eV    : {E_factor:.3f}")
print(f"barrier wavenumber               : {barrier_wavenumber:.0f} 1/cm")
kappa_ref, kappa_proc = tunnel_factor(T_ref), tunnel_factor(T_proc)
print(f"  tunnelling factor, relaxation  : {kappa_ref:.3f}")
print(f"  tunnelling factor, process     : {kappa_proc:.3f}")
print(f"  factor on extrapolated D       : {kappa_proc / kappa_ref:.3f}")
print(f"oxygen concentration             : {oxygen_conc:.1e} 1/cm3")
print(f"  occupied share of bond centres : {oxygen_conc*a_cm**3/16:.2e}")
chance = near_chance(oxygen_conc, near_radius_nm * 1e-7)
print(f"  chance of neighbour within {near_radius_nm:.0f} nm: {chance:.2e}")
print("done: every assertion held")
```

Output:

```
TESTS OF THE COEFFICIENT
a^2/(D tau), hopping matrix      : 64.000
a^2/(D tau), random walk         : 63.93
a^2/(D tau_res), hopping matrix  : 48.000
INPUTS (rough typical or illustrative)
lattice constant a               : 0.543 nm
dichroism time tau               : 1e+04 s
temperature of relaxation        : 650 K
migration energy                 : 2.50 eV
process temperature              : 1273 K
process time                     : 3600 s
RESULTS
hop distance                     : 0.1920 nm
hop rate w to one neighbour      : 1.250e-05 1/s
mean residence time              : 1.333e+04 s
mean number of hops in tau       : 0.750
chance of no hop in tau          : 0.472
rms displacement in tau          : 0.1663 nm
D at relaxation temperature      : 4.607e-21 cm2/s
D at relaxation temperature      : 4.607e-25 m2/s
time for 1 um rms along one axis : 1.085e+12 s
Arrhenius prefactor of D         : 0.111 cm2/s
D at process temperature         : 1.412e-11 cm2/s
one-axis rms length, process     : 3.19 um
NEGLECTED EFFECTS
straight-through fraction f      : 0.05
  factor on D from tau           : 1.211
stress splitting Delta           : 10.0 meV
  kT at relaxation               : 56.01 meV
  initial share of stressed bond : 0.2180
  initial absorption ratio       : 0.8774
  stress/free rate, fixed saddles: 1.147
  apparent tau from ratio / tau  : 1.027
factor on D for 2 K error        : 1.147
factor on process D, +0.02 eV    : 1.191
barrier wavenumber               : 600 1/cm
  tunnelling factor, relaxation  : 1.077
  tunnelling factor, process     : 1.019
  factor on extrapolated D       : 0.946
oxygen concentration             : 1.0e+18 1/cm3
  occupied share of bond centres : 1.00e-05
  chance of neighbour within 1 nm: 4.18e-03
done: every assertion held
```
